# Why does the sputter deposition rate fall as $(1-e^{-u})/u$ with pressure times distance?

**Question.** I sputter Al in N₂ at 1 Pa, with the substrate 10 cm from the target. The Keller-Simmons law gives the fraction of sputtered atoms that reach the substrate as

$$f=\frac{1-e^{-u}}{u},\qquad u=\frac{pd}{(pd)_0}.$$

If the fast atoms are slowed down with an exponential range, why is the answer not simply $e^{-u}$? Where does the factor $1/u$ come from, and how much of the arriving flux is still fast?

---

**Answer.** The term $e^{-u}$ counts the atoms that cross the gap without being thermalised. Thermalised atoms are not lost, however: they diffuse, and some of them reach the substrate. Adding them turns $e^{-u}$ into $(1-e^{-u})/u$.

## Premises

Put the target at $x=0$ and the substrate at $x=d$. Fluxes are counted positive towards the substrate.

1. **Geometry.** Both surfaces are parallel planes, all quantities depend on $x$ alone, and the state is steady.
2. **Fast atoms.** The target emits $F_0$ atoms per unit area and time. They move in the $+x$ direction until they are thermalised, which happens with a constant probability $1/L$ per unit length.
3. **Gas.** Its temperature $T$ and pressure $p$ are uniform, it is at rest, and it is ideal, with number density $N=p/(k_BT)$. The probability per length is $1/L=\sigma N$, where the effective thermalisation cross section $\sigma$ does not depend on $p$.
4. **Thermalised atoms.** Their density $n(x)$ obeys Fick's law, with flux $-D\,dn/dx$ and a uniform $D>0$.
5. **Surfaces.** Both planes keep every atom that lands on them. For the diffusing atoms this is expressed by $n(0)=n(d)=0$.
6. **Conservation.** No Al atoms are lost or created in the gas.

Premise 3 gives

$$L=\frac{k_BT}{\sigma p}=\frac{(pd)_0}{p},\qquad (pd)_0\equiv\frac{k_BT}{\sigma}.$$

So $(pd)_0$ is a constant at fixed temperature, and

$$u\equiv\frac dL=\frac{pd}{(pd)_0}.$$

## Step 1: the fast flux

In a slice $dx$ a fraction $dx/L$ of the fast flux $F(x)$ is thermalised:

$$\frac{dF}{dx}=-\frac{F}{L},\qquad F(0)=F_0\quad\Rightarrow\quad F(x)=F_0e^{-x/L}.$$

The fast flux arriving at the substrate is $F(d)=F_0e^{-u}$. "Ballistic" here means "not yet thermalised"; it does not mean "without any collision".

## Step 2: the total flux is the same everywhere

Each atom that leaves the fast group enters the diffusing group, so the source of diffusing atoms per unit volume is $F/L$. In the steady state their balance is

$$\frac{d}{dx}\left(-D\frac{dn}{dx}\right)=\frac{F}{L}=-\frac{dF}{dx}.$$

Moving everything to one side shows that the sum of the two fluxes has zero derivative:

$$F(x)-D\frac{dn}{dx}=J,\qquad J\ \text{independent of }x.$$

At $x=d$ this sum is everything that lands on the substrate, so $J$ is the deposited flux.

## Step 3: integrate across the gap

Integrate the last equation from $0$ to $d$:

$$\int_0^dF\,dx-D\,[n(d)-n(0)]=Jd.$$

The bracket vanishes by premise 5. Hence

$$J=\frac1d\int_0^dF_0e^{-x/L}\,dx=F_0\,\frac Ld\left(1-e^{-d/L}\right),$$

and, dividing by $F_0$,

$$\boxed{f\equiv\frac{J}{F_0}=\frac{1-e^{-u}}{u}}$$

The deposited flux is therefore the *average* of the fast flux over the gap, whereas $e^{-u}$ is its value at the far end. Since $F$ decreases with $x$, the average exceeds the end value. The diffusion coefficient has dropped out.

For the film thickness, let $N_f$ be the number of Al atoms per unit volume of film. The growth rate is $J/N_f$. With $F_0$ and $N_f$ held fixed, it equals $f$ times the rate $F_0/N_f$ that would result if every emitted atom arrived.

## Step 4: split the arriving atoms

Subtracting the ballistic part from $f$ leaves the part that arrives by diffusion:

$$f_b=e^{-u},\qquad f_d=\frac{1-e^{-u}}{u}-e^{-u}=\frac{1-(1+u)e^{-u}}{u}.$$

The remaining fraction, $1-f$, diffuses back to the target. The density profile confirms this. Integrating $D\,dn/dx=F-J$ from $x=0$ gives

$$n(x)=\frac{F_0}{D}\left[L\left(1-e^{-x/L}\right)-f\,x\right].$$

It vanishes at both planes, and its second derivative is negative, so it is positive in between. Its slope at the target gives a returning flux $D\,n'(0)=F_0(1-f)$.

## The same result by counting atoms

Let $h(x)$ be the probability that an atom thermalised at $x$ reaches the substrate before the target. Model diffusion as a random walk with equally likely steps $\pm a$. Then

$$h(x)=\tfrac12\left[h(x-a)+h(x+a)\right],\qquad h(0)=0,\quad h(d)=1.$$

The first equation says that successive differences of $h$ are equal, so $h$ is linear and $h(x)=x/d$. An atom is thermalised between $x$ and $x+dx$ with probability $e^{-x/L}dx/L$. Adding both routes to the substrate,

$$f=e^{-u}+\int_0^d\frac xd\,\frac{e^{-x/L}}{L}\,dx
=e^{-u}+\frac{1-(1+u)e^{-u}}{u}=\frac{1-e^{-u}}{u}.$$

This also explains the factor $1/u$. For $d\gg L$ nearly all atoms are thermalised in the gap, at a mean depth that tends to $L$. From there the chance of reaching the substrate is on average $L/d=1/u$.

## What the law says

With $y=x/d$, the average in step 3 reads

$$f(u)=\int_0^1e^{-uy}\,dy.$$

For every $y>0$ the integrand falls as $u$ grows, so $f$ falls steadily with $pd$. Its limiting forms are

- $f\simeq1-u/2$ for $u\ll1$;
- $f\simeq1/u=(pd)_0/(pd)$ for $u\gg1$.

The decay at large $pd$ is thus an inverse power, while the ballistic part decays exponentially.

The two arriving parts are equal when $1-(1+u)e^{-u}=ue^{-u}$, that is, when

$$e^u=1+2u.$$

The function $e^u-1-2u$ is zero at $u=0$, starts with slope $-1$, has a positive second derivative and grows without bound. It therefore has one positive zero, at $u_c=$ 1.26. Below $u_c$ most arriving atoms are ballistic; above it most have diffused.

## Your case: Al in N₂

The pressure is $p=$ 1 Pa and the distance is $d=$ 10 cm. For the characteristic product I take an assumed model value, $(pd)_0=$ 4 Pa cm. Then

$$L=\frac{(pd)_0}{p},\qquad u=\frac{pd}{(pd)_0}$$

give $L=$ 4.00 cm and $u=$ 2.50. The emitted atoms divide as follows:

| Fate of an emitted Al atom | Formula | Fraction |
|---|---|---|
| reaches the substrate ballistically | $e^{-u}$ | 0.082 |
| reaches the substrate by diffusion | $[1-(1+u)e^{-u}]/u$ | 0.285 |
| returns to the target | $1-(1-e^{-u})/u$ | 0.633 |

The total arriving fraction is $f=$ 0.367, so in this model the growth rate is 36.7 % of the rate with every emitted atom arriving. Of the atoms that do arrive, 22.4 % are ballistic. Here $u>u_c$, and the diffusing atoms supply more than three times as much of the film as the ballistic ones.